# Interface Resistance as an Equivalent GaN Thickness, with First Corrections: a numerical check

```python
# Result under test: in steady one-dimensional heat flow an interface of
# resistance R (temperature jump / heat flux) impedes heat as much as a layer
# of thickness L = R*k, with k the conductivity of the layer.
# For R = 20 m^2 K/GW and k = 150 W/(m K) this gives L = 3 um.
# Other symbols: t_gan, t_sic layer thicknesses; k_sic substrate conductivity;
# pitch = distance between gate fingers; width = width of the heat source;
# mfp = phonon mean free path; heat_cap = heat capacity per volume.
# All internal quantities are in SI units.
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

um = 1e-6
R = 20e-9
k_gan, k_sic = 150.0, 400.0
t_gan, t_sic = 1.5 * um, 100 * um
pitch, width = 30 * um, 0.5 * um
line_power = 5000.0          # W per metre of gate finger, equal to 5 W/mm
flux = line_power / pitch    # flux averaged over the pitch
L = R * k_gan


def chain_laplacian(g):
    """Conductance matrix of a chain of cells with link conductances g."""
    main = np.zeros(len(g) + 1)
    main[:-1] += g
    main[1:] += g
    return diags([-g, main, -g], [-1, 0, 1])


def grid_rise(source, gan_thickness, r_interface):
    """Mean rise over the source from a 2D finite-volume solution."""
    half = source / 2
    x = np.linspace(0, half, 25)
    if source < pitch:
        x = np.r_[x, half + np.geomspace(0.01 * um, pitch / 2 - half, 80)]
    z_top = np.r_[0, np.geomspace(0.01 * um, gan_thickness, 70)]
    z_sub = np.r_[0, np.geomspace(0.03 * um, t_sic, 70)]
    dx = np.diff(x)
    dz = np.r_[np.diff(z_top), np.diff(z_sub)]
    n_top = len(z_top) - 1
    k = np.where(np.arange(len(dz)) < n_top, k_gan, k_sic)
    half_res = dz / (2 * k)
    link_res = half_res[:-1] + half_res[1:]
    link_res[n_top - 1] += r_interface
    sink = np.zeros(len(dz))
    sink[-1] = 1 / half_res[-1]
    vertical = chain_laplacian(1 / link_res) + diags(sink)
    lateral = chain_laplacian(2 / (dx[:-1] + dx[1:]))
    matrix = kron(lateral, diags(k * dz)) + kron(diags(dx), vertical)
    load = np.zeros((len(dx), len(dz)))
    load[:24, 0] = line_power / source * dx[:24]
    temp = spsolve(matrix.tocsc(), load.ravel()).reshape(load.shape)
    surface = temp[:24, 0] + line_power / source * half_res[0]
    return np.sum(surface * dx[:24]) / half


def series_rise(source, gan_thickness, r_interface):
    """Mean rise over the source from the cosine series."""
    n = np.arange(1, 6001)
    g = 2 * np.pi * n / pitch
    z_load = np.tanh(g * t_sic) / (k_sic * g) + r_interface
    th = np.tanh(g * gan_thickness)
    z = (z_load + th / (k_gan * g)) / (1 + k_gan * g * z_load * th)
    z_mean = gan_thickness / k_gan + r_interface + t_sic / k_sic
    weight = np.sinc(n * source / pitch) ** 2
    return flux * (z_mean + 2 * np.sum(weight * z))


# Equivalent thickness found by matching two numerical solutions.
target = grid_rise(pitch, t_gan, R)
L_found = brentq(lambda d: grid_rise(pitch, t_gan + d, 0.0) - target,
                 0.5 * um, 10 * um, xtol=1e-12)
assert abs(L_found / L - 1) < 1e-5
film_res, sub_res = t_gan / k_gan, t_sic / k_sic
total_res = film_res + R + sub_res
assert abs(target / (flux * total_res) - 1) < 1e-6

# Narrow source: series against grid, then interface against GaN slab.
base = series_rise(width, t_gan, 0.0)
with_R = series_rise(width, t_gan, R)
with_slab = series_rise(width, t_gan + L, 0.0)
grid = [grid_rise(width, t_gan, 0.0), grid_rise(width, t_gan, R),
        grid_rise(width, t_gan + L, 0.0)]
for a, b in zip((base, with_R, with_slab), grid):
    assert abs(a / b - 1) < 0.01
assert abs((with_R - base) / (grid[1] - grid[0]) - 1) < 0.03
assert abs((with_slab - base) / (grid[2] - grid[0]) - 1) < 0.03
assert grid[1] > grid[2]
L_narrow = brentq(lambda d: series_rise(width, t_gan + d, 0.0) - with_R,
                  0.1 * um, 100 * um)

# Hot GaN: integrate Fourier's law with a varying conductivity.
T_hot = 425.0


def k_of_T(T):
    return k_gan * (300.0 / T) ** 1.4


L_hot = R * k_of_T(T_hot)
sol = solve_ivp(lambda z, T: flux / k_of_T(T), (0, L_hot), [T_hot],
                rtol=1e-9, atol=1e-9)
hot_drop = sol.y[0, -1] - T_hot
# The small remaining difference is the change of k across the layer.
assert abs(hot_drop / (flux * R) - 1) < 0.01

# Long phonon paths between absorbing and thermally emitting walls.
mfp, long_share = 1.0 * um, 0.5


def suppression(thickness):
    a = mfp / thickness
    value = quad(lambda m: m**3 * (1 - np.exp(-1 / (a * m))), 0, 1)[0]
    return 1 - 3 * a * value


def marched_suppression(thickness, steps=4000):
    a = mfp / thickness
    nodes, weights = np.polynomial.legendre.leggauss(40)
    mu, w = (nodes + 1) / 2, weights / 2
    h = 1 / steps
    c = h / (2 * a * mu)
    f = np.ones_like(mu)
    mean = np.zeros_like(mu)
    for i in range(steps):
        t_sum = (1 - i * h) + (1 - (i + 1) * h)
        new = ((1 - c) * f + c * t_sum) / (1 + c)
        mean += h * (f + new) / 2
        f = new
    # The reverse directions follow from the symmetry of the slab.
    return np.sum(w * mu * (2 * mean - 1)) / (2 * a / 3)


S = suppression(L)
assert abs(marched_suppression(L) - S) < 1e-3


def k_film(thickness):
    return k_gan * (1 - long_share + long_share * suppression(thickness))


L_size = brentq(lambda d: d / k_film(d) - R, 0.5 * um, 5 * um)

# Heat storage: fraction of the final rise reached after L^2 C / k.
heat_cap = 2.6e6
t_slab = L**2 * heat_cap / k_gan
odd = np.arange(1, 200, 2)
fraction = 1 - np.sum(8 / (np.pi * odd)**2 * np.exp(-(odd * np.pi)**2 / 4))
cells = 100
rate = cells**2 * chain_laplacian(np.ones(cells - 1)).toarray()
rate[-1, -1] += 2 * cells**2
source_vec = np.zeros(cells)
source_vec[0] = cells
final = np.linalg.solve(rate, source_vec)
now = final - expm(-rate) @ final
assert abs(now[0] + 0.5 / cells - fraction) < 1e-3

print(f"Interface resistance R: {R*1e9:.0f} m^2 K/GW")
print(f"GaN conductivity at 300 K: {k_gan:.0f} W/(m K)")
print(f"Equivalent GaN thickness R*k: {L/um:.2f} um")
print(f"Thickness matched numerically: {L_found/um:.4f} um")
for r in (10e-9, 50e-9):
    print(f"Thickness for R = {r*1e9:.0f} m^2 K/GW: {r*k_gan/um:.1f} um")
print(f"GaN film thickness: {t_gan/um:.1f} um")
print(f"SiC thickness: {t_sic/um:.0f} um")
print(f"SiC conductivity: {k_sic:.0f} W/(m K)")
print(f"Gate pitch: {pitch/um:.0f} um")
print(f"Power per gate width: {line_power/1000:.1f} W/mm")
print(f"Average heat flux: {flux*1e-7:.2f} kW/cm^2")
print(f"GaN film resistance: {film_res*1e9:.1f} m^2 K/GW")
print(f"SiC resistance: {sub_res*1e9:.1f} m^2 K/GW")
print(f"Total 1D resistance: {total_res*1e9:.1f} m^2 K/GW")
print(f"1D drop in GaN film: {flux*film_res:.2f} K")
print(f"1D drop at interface: {flux*R:.2f} K")
print(f"1D drop in SiC: {flux*sub_res:.2f} K")
print(f"1D total rise: {flux*total_res:.2f} K")
print(f"Interface share of 1D total: {100*R/total_res:.1f} %")
print(f"Hot GaN temperature: {T_hot:.0f} K")
print(f"Hot GaN conductivity: {k_of_T(T_hot):.1f} W/(m K)")
print(f"Equivalent thickness when hot: {L_hot/um:.2f} um")
print(f"Drop over that layer, k varying: {hot_drop:.3f} K")
print(f"Narrow source width: {width/um:.1f} um")
print(f"Narrow source rise, no interface resistance: {base:.2f} K")
print(f"Narrow source rise, with R: {with_R:.2f} K")
print(f"Narrow source rise, with GaN slab instead: {with_slab:.2f} K")
print(f"Same three from grid: {grid[0]:.2f}, {grid[1]:.2f}, {grid[2]:.2f} K")
print(f"Slab matching R for narrow source: {L_narrow/um:.2f} um")
for s in (0.5 * um, 5 * um, 20 * um, pitch):
    b = series_rise(s, t_gan, 0.0)
    add_R = series_rise(s, t_gan, R) - b
    add_L = series_rise(s, t_gan + L, 0.0) - b
    print(f"Source {s/um:.1f} um: R adds {add_R:.2f} K, "
          f"slab adds {add_L:.2f} K")
print(f"Long phonon mean free path: {mfp/um:.1f} um")
print(f"Share of conductivity in long paths: {100*long_share:.0f} %")
print(f"Suppression factor S in equivalent layer: {S:.3f}")
print(f"Reduced conductivity of that layer: {k_film(L):.1f} W/(m K)")
print(f"Equivalent thickness with long paths: {L_size/um:.2f} um")
print(f"GaN heat capacity: {heat_cap/1e6:.1f} MJ/(m^3 K)")
print(f"Slab response time L^2 C/k: {t_slab*1e9:.0f} ns")
print(f"Fraction of final rise at that time: {100*fraction:.1f} %")
print("checks complete")
```

It prints:

```
Interface resistance R: 20 m^2 K/GW
GaN conductivity at 300 K: 150 W/(m K)
Equivalent GaN thickness R*k: 3.00 um
Thickness matched numerically: 3.0000 um
Thickness for R = 10 m^2 K/GW: 1.5 um
Thickness for R = 50 m^2 K/GW: 7.5 um
GaN film thickness: 1.5 um
SiC thickness: 100 um
SiC conductivity: 400 W/(m K)
Gate pitch: 30 um
Power per gate width: 5.0 W/mm
Average heat flux: 16.67 kW/cm^2
GaN film resistance: 10.0 m^2 K/GW
SiC resistance: 250.0 m^2 K/GW
Total 1D resistance: 280.0 m^2 K/GW
1D drop in GaN film: 1.67 K
1D drop at interface: 3.33 K
1D drop in SiC: 41.67 K
1D total rise: 46.67 K
Interface share of 1D total: 7.1 %
Hot GaN temperature: 425 K
Hot GaN conductivity: 92.1 W/(m K)
Equivalent thickness when hot: 1.84 um
Drop over that layer, k varying: 3.352 K
Narrow source width: 0.5 um
Narrow source rise, no interface resistance: 77.06 K
Narrow source rise, with R: 88.17 K
Narrow source rise, with GaN slab instead: 85.03 K
Same three from grid: 77.09, 88.20, 85.07 K
Slab matching R for narrow source: 5.04 um
Source 0.5 um: R adds 11.11 K, slab adds 7.98 K
Source 5.0 um: R adds 8.93 K, slab adds 6.83 K
Source 20.0 um: R adds 4.14 K, slab adds 3.86 K
Source 30.0 um: R adds 3.33 K, slab adds 3.33 K
Long phonon mean free path: 1.0 um
Share of conductivity in long paths: 50 %
Suppression factor S in equivalent layer: 0.757
Reduced conductivity of that layer: 131.8 W/(m K)
Equivalent thickness with long paths: 2.58 um
GaN heat capacity: 2.6 MJ/(m^3 K)
Slab response time L^2 C/k: 156 ns
Fraction of final rise at that time: 93.1 %
checks complete
```
